# Why B1 and B2 in C2v depend on the axes: a numerical check

```python
"""
Result under test: the subscripts of B labels depend on how axes are named.
C2v (C2 along z): exchanging the names x and y swaps B1 and B2 only.
D2h: if axis a is renamed p(a), then B_n(a) becomes B_n(p(a)), where
n(z)=1, n(y)=2, n(x)=3; g/u and the A labels do not change.
Labels are found from function values at transformed points.
R maps old coordinates to new ones; chi is the sign under an operation.
Water and Li2 orbitals are RHF/6-31G at chosen, unoptimised geometries.
"""
import itertools
import numpy as np
from pyscf import gto, scf
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
AXES = "xyz"
rng = np.random.default_rng(7)
points = rng.normal(scale=2.0, size=(800, 3))

# Each operation is given by the signs it puts on x, y, z.
C2Z, C2Y, C2X = (-1, -1, 1), (-1, 1, -1), (1, -1, -1)
INVERSION = (-1, -1, -1)
MIRROR_XZ, MIRROR_YZ = (1, -1, 1), (-1, 1, 1)
C2V_OPS = (C2Z, MIRROR_XZ, MIRROR_YZ)
C2V_TABLE = {"A1": (1, 1, 1), "A2": (1, -1, -1),
             "B1": (-1, 1, -1), "B2": (-1, -1, 1)}
D2H_OPS = (C2Z, C2Y, C2X, INVERSION)
D2H_TABLE = {}
for parity, sign in (("g", 1), ("u", -1)):
    D2H_TABLE["A" + parity] = (1, 1, 1, sign)
    D2H_TABLE["B1" + parity] = (1, -1, -1, sign)
    D2H_TABLE["B2" + parity] = (-1, 1, -1, sign)
    D2H_TABLE["B3" + parity] = (-1, -1, 1, sign)


def character(function, operation):
    """Measure the sign, refusing functions that are not symmetry-adapted."""
    before = function(points)
    after = function(points * np.array(operation))
    chi = int(round(float(before @ after / (before @ before))))
    assert chi in (-1, 1)
    error = np.linalg.norm(after - chi * before) / np.linalg.norm(before)
    assert error < 1e-5, error
    return chi


def find_label(function, operations, table):
    measured = tuple(character(function, op) for op in operations)
    matches = [name for name, row in table.items() if row == measured]
    assert len(matches) == 1
    return matches[0]


def lopsided(r):
    return np.exp(-0.3 * np.sum((r - np.array([0.5, 0.8, 1.1]))**2, axis=1))


def project(operations_and_characters):
    def projected(r):
        return sum(chi * lopsided(r * np.array(op))
                   for op, chi in operations_and_characters)
    return projected


def in_new_frame(function, R):
    return lambda new_r: function(new_r @ R)


# C2v: project in the old frame, then label in turned frames.
quarter_turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
half_turn = np.diag([-1, -1, 1])
c2v_images = {}
for name, row in C2V_TABLE.items():
    f = project([((1, 1, 1), 1)] + list(zip(C2V_OPS, row)))
    assert find_label(f, C2V_OPS, C2V_TABLE) == name
    c2v_images[name] = find_label(in_new_frame(f, quarter_turn),
                                  C2V_OPS, C2V_TABLE)
    assert find_label(in_new_frame(f, half_turn),
                      C2V_OPS, C2V_TABLE) == name
assert c2v_images == {"A1": "A1", "A2": "A2", "B1": "B2", "B2": "B1"}
print("C2v labels after a quarter turn of the frame about z:")
print("  " + ", ".join(f"{a} -> {b}" for a, b in c2v_images.items()))


# D2h: complete the eight operations by multiplying with inversion.
def d2h_projection(row):
    terms = [((1, 1, 1), 1)] + list(zip(D2H_OPS[:3], row[:3]))
    terms += [(tuple(-s for s in op), chi * row[3]) for op, chi in terms]
    return project(terms)


def predicted_d2h(name, permutation):
    if name[0] == "A":
        return name
    old_axis = 3 - int(name[1])
    return f"B{3 - permutation[old_axis]}{name[2]}"


def pi_model(relative_sign):
    """Two p orbitals along x, on centres placed along z."""
    def orbital(r):
        upper = np.exp(-0.5 * np.sum((r - np.array([0, 0, 1.2]))**2, axis=1))
        lower = np.exp(-0.5 * np.sum((r + np.array([0, 0, 1.2]))**2, axis=1))
        return r[:, 0] * (upper + relative_sign * lower)
    return orbital


bonding, antibonding = pi_model(1), pi_model(-1)
assert find_label(bonding, D2H_OPS, D2H_TABLE) == "B3u"
assert find_label(antibonding, D2H_OPS, D2H_TABLE) == "B2g"
projected_d2h = {name: d2h_projection(row) for name, row in D2H_TABLE.items()}
for name, f in projected_d2h.items():
    assert find_label(f, D2H_OPS, D2H_TABLE) == name

rotation_count = 0
relabellings = set()
print("D2h: new names of old x,y,z; new labels of old B1,B2,B3;")
print("     labels of the model pi and pi* orbitals:")
for permutation in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3))
        for old_axis in range(3):
            R[permutation[old_axis], old_axis] = signs[old_axis]
        if np.linalg.det(R) < 0:
            continue
        rotation_count += 1
        images = {name: find_label(in_new_frame(f, R), D2H_OPS, D2H_TABLE)
                  for name, f in projected_d2h.items()}
        for name, image in images.items():
            assert image == predicted_d2h(name, permutation)
        relabellings.add(tuple(images.values()))
        pi_label = find_label(in_new_frame(bonding, R), D2H_OPS, D2H_TABLE)
        pi_star_label = find_label(in_new_frame(antibonding, R),
                                   D2H_OPS, D2H_TABLE)
        assert pi_label == images["B3u"]
        assert pi_star_label == images["B2g"]
    new_axes = ",".join(AXES[a] for a in permutation)
    new_b = ",".join(images[f"B{n}g"][:2] for n in (1, 2, 3))
    print(f"  {new_axes}   {new_b}   pi {pi_label}, pi* {pi_star_label}")
assert rotation_count == 24 and len(relabellings) == 6
print(f"Proper axis-to-axis rotations: {rotation_count}; "
      f"distinct relabellings: {len(relabellings)}")


def run_rhf(atoms):
    molecule = gto.M(atom=atoms, basis="6-31g", unit="Angstrom", verbose=0)
    solution = scf.RHF(molecule)
    solution.conv_tol = 1e-12
    solution.kernel()
    assert solution.converged
    return molecule, solution


def orbital_function(molecule, coefficients):
    return lambda r: molecule.eval_gto("GTOval_sph", r) @ coefficients


# Water: the same molecule described with its plane called yz or xz.
bond_length, bond_angle = 1.0, 105.0
half_angle = np.radians(bond_angle / 2)
water = {}
for plane, in_plane, normal in (("yz", 1, 0), ("xz", 0, 1)):
    hydrogen = np.zeros(3)
    hydrogen[in_plane] = bond_length * np.sin(half_angle)
    hydrogen[2] = bond_length * np.cos(half_angle)
    other = hydrogen.copy()
    other[in_plane] *= -1
    molecule, solution = run_rhf([("O", (0, 0, 0)), ("H", tuple(hydrogen)),
                                  ("H", tuple(other))])
    occupied = molecule.nelectron // 2
    functions = [orbital_function(molecule, solution.mo_coeff[:, k])
                 for k in range(occupied + 1)]
    labels = [find_label(f, C2V_OPS, C2V_TABLE) for f in functions]
    plane_reflection = np.ones(3)
    plane_reflection[normal] = -1
    plane_sign = character(functions[occupied - 1], plane_reflection)
    homo = solution.mo_coeff[:, occupied - 1]
    lumo = solution.mo_coeff[:, occupied]
    populations = homo * (solution.get_ovlp() @ homo)
    p_share = sum(populations[k] for k, ao in
                  enumerate(molecule.ao_labels(fmt=None))
                  if ao[0] == 0 and ao[2].endswith("p")
                  and ao[3] == AXES[normal])
    dipole = np.abs(np.einsum("i,aij,j->a", homo,
                              molecule.intor("int1e_r"), lumo))
    assert plane_sign == -1
    assert abs(p_share - 1) < 1e-6
    assert dipole[normal] > 0.01
    assert max(dipole[in_plane], dipole[2]) < 1e-5
    water[plane] = dict(energies=solution.mo_energy[:occupied + 1],
                        labels=labels, sign=plane_sign, share=p_share,
                        dipole=dipole[normal] * BOHR_ANGSTROM,
                        normal=AXES[normal])

assert water["yz"]["labels"] == ["A1", "A1", "B2", "A1", "B1", "A1"]
assert water["xz"]["labels"] == [c2v_images[s] for s in water["yz"]["labels"]]
assert np.allclose(water["yz"]["energies"], water["xz"]["energies"],
                   atol=1e-7, rtol=0)
assert abs(water["yz"]["dipole"] - water["xz"]["dipole"]) < 1e-5
print(f"Water, RHF/6-31G: O-H {bond_length:.1f} angstrom, "
      f"angle {bond_angle:.0f} degrees")
print("Orbital: energy and label (plane yz); energy and label (plane xz)")
for k in range(occupied + 1):
    kind = "occupied" if k < occupied else "empty"
    first, second = water["yz"], water["xz"]
    print(f"  {k + 1} {kind}: {first['energies'][k] * HARTREE_EV:.3f} eV "
          f"{first['labels'][k].lower()}; "
          f"{second['energies'][k] * HARTREE_EV:.3f} eV "
          f"{second['labels'][k].lower()}")
for plane, data in water.items():
    print(f"Plane {plane}: HOMO sign under molecular plane {data['sign']:+d}, "
          f"oxygen p_{data['normal']} share {100 * data['share']:.1f} %")
    print(f"  HOMO-LUMO position matrix element along {data['normal']}: "
          f"{data['dipole']:.4f} angstrom (magnitude)")

# Li2: the bond axis receives each of the three names in turn.
lithium_distance = 2.7
lithium_energies = []
print(f"Li2, RHF/6-31G: distance {lithium_distance:.1f} angstrom")
for axis, expected in ((2, "B1u"), (1, "B2u"), (0, "B3u")):
    position = np.zeros(3)
    position[axis] = lithium_distance / 2
    molecule, solution = run_rhf([("Li", tuple(position)),
                                  ("Li", tuple(-position))])
    occupied = molecule.nelectron // 2
    labels = [find_label(orbital_function(molecule, solution.mo_coeff[:, k]),
                         D2H_OPS, D2H_TABLE) for k in range(occupied)]
    assert sorted(labels) == sorted(["Ag", "Ag", expected])
    odd_index = labels.index(expected)
    lithium_energies.append(solution.mo_energy[:occupied])
    print(f"  bond along {AXES[axis]}: occupied sigma_u is "
          f"{expected.lower()}, "
          f"{solution.mo_energy[odd_index] * HARTREE_EV:.3f} eV")
assert np.max(np.ptp(np.array(lithium_energies), axis=0)) < 1e-7

print("all good")
```

Output:

```
C2v labels after a quarter turn of the frame about z:
  A1 -> A1, A2 -> A2, B1 -> B2, B2 -> B1
D2h: new names of old x,y,z; new labels of old B1,B2,B3;
     labels of the model pi and pi* orbitals:
  x,y,z   B1,B2,B3   pi B3u, pi* B2g
  x,z,y   B2,B1,B3   pi B3u, pi* B1g
  y,x,z   B1,B3,B2   pi B2u, pi* B3g
  y,z,x   B3,B1,B2   pi B2u, pi* B1g
  z,x,y   B2,B3,B1   pi B1u, pi* B3g
  z,y,x   B3,B2,B1   pi B1u, pi* B2g
Proper axis-to-axis rotations: 24; distinct relabellings: 6
Water, RHF/6-31G: O-H 1.0 angstrom, angle 105 degrees
Orbital: energy and label (plane yz); energy and label (plane xz)
  1 occupied: -559.697 eV a1; -559.697 eV a1
  2 occupied: -36.305 eV a1; -36.305 eV a1
  3 occupied: -18.712 eV b2; -18.712 eV b1
  4 occupied: -15.057 eV a1; -15.057 eV a1
  5 occupied: -13.579 eV b1; -13.579 eV b2
  6 empty: 5.265 eV a1; 5.265 eV a1
Plane yz: HOMO sign under molecular plane -1, oxygen p_x share 100.0 %
  HOMO-LUMO position matrix element along x: 0.0893 angstrom (magnitude)
Plane xz: HOMO sign under molecular plane -1, oxygen p_y share 100.0 %
  HOMO-LUMO position matrix element along y: 0.0893 angstrom (magnitude)
Li2, RHF/6-31G: distance 2.7 angstrom
  bond along z: occupied sigma_u is b1u, -66.434 eV
  bond along y: occupied sigma_u is b2u, -66.434 eV
  bond along x: occupied sigma_u is b3u, -66.434 eV
all good
```
